# Reversing the translation vector: a wrong extinction for two spheres

## The wrong attempt

**Student:** My calculation of sound scattering by two glass spheres in water gives a wrong answer, and I can't find the faulty line.

**Lecturer:** Then we mark it as wrong from the start. What is the model?

**Student:** Linear acoustics in an inviscid fluid of density $\rho$, with an assumed sound speed of 1500 m/s. The spheres are assumed rigid and free to move, with an assumed density ratio $\eta=\rho_s/\rho=$ 2.5, and are assumed not to scatter partial waves with $l\ge2$. Their radius is $s=$ 1 mm. Their centres lie on the polar axis $\mathbf e$, at $d_1=0$ and $d_2=d=$ 2.5 mm. At 200 kHz, $x=ks=$ 0.838 and $kd=$ 2.09.

The time factor is $e^{-i\omega t}$, so $h_l=j_l+in_l$ is outgoing. The harmonics $Y_L$, with $L=(l,m)$, are orthonormal and carry the Condon–Shortley phase.

Around one sphere the radial pressure function is $j_l+t_lh_l$. The monopole has no radial velocity at the surface. For a dipole pressure $P(r)\cos\theta$, the sphere's acceleration $-P(s)/(\rho_s s)$ equals the water's, $-P'(s)/\rho$. With all functions taken at $x$,

$$t_0=-\frac{j_0'}{h_0'},\qquad t_1=-\frac{j_1-\eta xj_1'}{h_1-\eta xh_1'}.\tag{1}$$

**Lecturer:** Both have the form $-A/(A+iB)$ with real $A$ and $B$. Hence $\operatorname{Re}t_l=-|t_l|^2$, and the spheres absorb nothing. How do you couple them?

**Student:** By the addition theorem. Write $\psi^z_L(\mathbf r)=z_l(kr)Y_L(\hat{\mathbf r})$ for $z=j$, $n$ or $h$. For $a<b$,

$$\psi^h_L(\mathbf a+\mathbf b)=\sum_{L'}G_{LL'}(\mathbf b)\,\psi^j_{L'}(\mathbf a),\tag{2}$$

$$G_{LL'}(\mathbf b)=4\pi\sum_{L''}i^{\,l'+l''-l}\,C_{LL'L''}\,\psi^h_{L''}(\mathbf b),\qquad C_{LL'L''}=\int Y_LY^*_{L'}Y^*_{L''}\,d\Omega.\tag{3}$$

This $G_{LL'}$ is the free propagator, or real-space KKR structure constant, in my normalisation. For incidence along the axis, $m=0$ throughout. The nonzero Gaunt integrals are $1/\sqrt{4\pi}$ when one degree is zero and the other two are equal, and $1/\sqrt{5\pi}$ for degrees $(1,1,2)$. With rows $l=0,1$, columns $l'=0,1$ and argument $kd$,

$$G\equiv G(d\mathbf e)=\begin{pmatrix}h_0&-\sqrt3\,h_1\\ \sqrt3\,h_1&h_0-2h_2\end{pmatrix}.\tag{4}$$

The incident pressure is $e^{i\tau k\mathbf e\cdot\mathbf r}$, with $\tau=\pm1$. In the basis $\sqrt{4\pi}\,\psi^j_{l0}$ about sphere $\nu$, its coefficients form the column $u_\nu=e^{i\tau kd_\nu}(1,\,i\tau\sqrt3)^T$. The wave leaving that sphere has the column $c_\nu$ in the basis $\sqrt{4\pi}\,\psi^h_{l0}$. I put $T=\operatorname{diag}(t_0,t_1)$ and, since the distance is the same both ways, use one propagator twice:

$$c_2=T(u_2+G^Tc_1),\tag{5}$$

$$c_1=T(u_1+G^Tc_2).\tag{6}$$

The far field is $f(\mu)e^{ikr}/r$, with $\mu=\cos\theta$ and

$$f(\mu)=\frac1{ik}\sum_\nu e^{-ikd_\nu\mu}\left(c_{\nu0}-i\sqrt3\,\mu\,c_{\nu1}\right).\tag{7}$$

The extinction cross-section is

$$\sigma_{\rm ext}=\frac{4\pi}{k}\operatorname{Im}f(\tau)=-\frac{4\pi}{k^2}\operatorname{Re}\sum_\nu u_\nu^\dagger c_\nu.\tag{8}$$

For $\tau=+1$ I get the **wrong result** $\sigma_{\rm ext}=$ 0.808 mm².

## The symptom

**Lecturer:** Send the wave in from the other end.

**Student:** With $\tau=-1$ I get 0.514 mm². Couldn't it matter which sphere is hit first?

**Lecturer:** They are identical. Reflection in the midplane exchanges them and reverses the wave, so the two values must agree. Now compute the scattering cross-section, $\sigma_{\rm sca}=2\pi\int_{-1}^1|f|^2d\mu$.

**Student:** For $\tau=+1$ it is 0.313 mm², below the extinction. I would blame the missing waves with $l\ge2$.

**Lecturer:** Setting $t_l=0$ also satisfies $\operatorname{Re}t_l=-|t_l|^2$. Your truncated spheres are still lossless, so the optical theorem demands $\sigma_{\rm ext}=\sigma_{\rm sca}$. You have found an absorption cross-section of 0.495 mm² in a model with no absorber.

## The faulty line

**Lecturer:** It is (6). In (2), $\mathbf a$ runs from the receiving centre to the field point, and $\mathbf b$ from the source centre to the receiving centre. On either surface $a=s<d$, as required. But sphere 2 receives with $\mathbf b=+d\mathbf e$, and sphere 1 with $\mathbf b=-d\mathbf e$.

**Student:** The Hankel function $h_{l''}(kb)$ doesn't depend on the direction.

**Lecturer:** The harmonic beside it does: $Y_{L''}(-\hat{\mathbf b})=(-1)^{l''}Y_{L''}(\hat{\mathbf b})$. You dropped that factor. By parity, $C_{LL'L''}$ vanishes unless $l+l'+l''$ is even, so the factor comes out of the sum:

$$G_{LL'}(-\mathbf b)=(-1)^{l+l'}G_{LL'}(\mathbf b).\tag{9}$$

**Student:** Doesn't reciprocity make the way back equal to the way out?

**Lecturer:** It exchanges the source and receiver indices too. Applied to (4), rule (9) gives $G(-d\mathbf e)=G^T$. The diagonal survives, so a check with monopoles on both spheres would miss the slip.

You can see the sign without Gaunt integrals. To first order in $a$,

$$h_0(k|\mathbf a+\mathbf b|)=h_0(kb)-k\,h_1(kb)\,\mathbf a\cdot\hat{\mathbf b},\qquad \sqrt{4\pi}\,\psi^j_{10}(\mathbf a)=\frac{k\,\mathbf a\cdot\mathbf e}{\sqrt3}.$$

The monopole-to-dipole element is therefore $-\sqrt3\,h_1\,\hat{\mathbf b}\cdot\mathbf e$. A monopole's pressure gradient points in opposite directions on its two sides.

## The mended derivation

**Student:** Then I want the power of $i$ derived as well. A wrong one could flip the same elements.

**Lecturer:** Let $\mathbf D=\nabla_{\mathbf b}/(ik)$. Let $\mathcal Y_L(\mathbf v)=v^lY_L(\hat{\mathbf v})$ be the harmonic polynomial, and $\mathcal Y_L^*$ the one with conjugated coefficients. Hobson's theorem on differentiating radial functions gives

$$\mathcal Y_L(\mathbf D)\,z_0(kb)=i^l\,z_l(kb)\,Y_L(\hat{\mathbf b}),$$

and likewise with $\mathcal Y_L^*$ and $Y_L^*$. Gegenbauer's addition theorem holds for all $a,b$ when $z=j$, and for $a<b$ when $z=n$ or $h$. It reads

$$z_0(k|\mathbf a+\mathbf b|)=4\pi\sum_{L'}(-1)^{l'}\psi^j_{L'}(\mathbf a)\,z_{l'}(kb)\,Y^*_{L'}(\hat{\mathbf b})=4\pi\sum_{L'}i^{\,l'}\psi^j_{L'}(\mathbf a)\,\mathcal Y^*_{L'}(\mathbf D)\,z_0(kb).$$

This is a locally uniformly convergent series of Helmholtz solutions, so we may apply $\mathcal Y_L(\mathbf D)$ term by term. The left side becomes $i^l\psi^z_L(\mathbf a+\mathbf b)$. On the right, the Helmholtz equation sets $\mathbf D^2=1$, so the polynomials multiply as they do on the unit sphere:

$$\mathcal Y_L\mathcal Y^*_{L'}=\sum_{L''}C_{LL'L''}\,\mathcal Y_{L''}.$$

Each $\mathcal Y_{L''}(\mathbf D)$ supplies $i^{l''}$. Dividing by $i^l$ gives, under the same conditions on $a$ and $b$,

$$\boxed{\psi^z_L(\mathbf a+\mathbf b)=4\pi\sum_{L'L''}i^{\,l'+l''-l}\,C_{LL'L''}\,\psi^j_{L'}(\mathbf a)\,\psi^z_{L''}(\mathbf b)}\tag{10}$$

**Student:** For $z=h$ that is (2) with (3), so my power of $i$ stands. Line (5) stays, and since $G(-d\mathbf e)^T=G$, line (6) becomes

$$c_1=T(u_1+Gc_2).\tag{11}$$

## The size of the error

**Lecturer:** Solve both versions for the model spheres.

| Equations | $\tau$ | $\sigma_{\rm ext}$ (mm²) | $\sigma_{\rm sca}$ (mm²) |
|---|---|---|---|
| Wrong: (5), (6) | $+1$ | 0.808 | 0.313 |
| Wrong: (5), (6) | $-1$ | 0.514 | 0.313 |
| Mended: (5), (11) | $+1$ | 0.343 | 0.343 |
| Mended: (5), (11) | $-1$ | 0.343 | 0.343 |

**Student:** Mirror symmetry and energy balance are both restored. My extinction was 2.36 times the model's correct value for $\tau=+1$, and 1.50 times for $\tau=-1$. But $|t_0|=$ 0.140 and $|t_1|=$ 0.0317. How can a sign in a rescattering term do so much?

**Lecturer:** Iterate the equations once. The slip adds $T(G^T-G)Tu_2$ to $c_1$, where

$$G^T-G=2\sqrt3\,h_1(kd)\begin{pmatrix}0&1\\-1&0\end{pmatrix}.$$

By (8), the error to second order in the $t_l$ is

$$\Delta\sigma_{\rm ext}=\frac{48\pi\tau}{k^2}\operatorname{Im}\!\left[h_1(kd)\,t_0t_1\,e^{i\tau kd}\right].\tag{12}$$

That gives 0.495 mm² for $\tau=+1$ and 0.167 mm² for $\tau=-1$, against full errors of 0.466 and 0.172 mm². Now take the extinction without rescattering, $c_\nu=Tu_\nu$. Because $\operatorname{Re}t_l=-|t_l|^2$, it equals $(8\pi/k^2)(|t_0|^2+3|t_1|^2)$, or 0.809 mm², and is itself of second order. For these lossless spheres, the missing $(-1)^{l''}$ enters the extinction at the same order in the $t_l$ as single scattering does.